# Inverse-square diffusivity of substitutional gold in silicon from kick-out

## The power of concentration from dimensions

A gold atom on a silicon lattice site (Au\(_s\)) hardly moves. Gold travels as an interstitial (Au\(_i\)) and takes a site by kicking out a silicon atom, which becomes a self-interstitial I:
\[
\mathrm{Au}_i \rightleftharpoons \mathrm{Au}_s+\mathrm{I}.
\]
Let \(C_s, C_i, C_I\) be the number densities of Au\(_s\), Au\(_i\) and I, and let the superscript eq mark equilibrium values. Suppose that Au\(_i\) is held at \(C_i^{eq}\). Mass action then fixes the product
\[
C_sC_I=P,\qquad P=C_s^{eq}C_I^{eq}.
\]
Suppose also that gold can accumulate only as fast as self-interstitials diffuse away, and that few of them are stored. The diffusivity \(D_I\) and the constant \(P\) then enter only as \(D_IP\), because the current of I is \(-D_I\,\partial_x(P/C_s)\).

If the process has a local effective diffusivity, it must be built from \(D_IP\) and \(C_s\). With \(L\) for length and \(\tau\) for time, \([D_IP]=L^{-4}\tau^{-1}\) and \([C_s]=L^{-3}\). The time unit requires one power of \(D_IP\), and \(D_IP\,C_s^{\,n}\) has dimension \(L^{-4-3n}\tau^{-1}\). This is \(L^2\tau^{-1}\) for \(n=-2\), so
\[
D_{\rm eff}=\text{const}\times\frac{D_IP}{C_s^2}.
\]
It remains to prove that the local diffusivity exists, to find the constant, and to find where the suppositions fail.

## Setting and theorem

Depth \(x\) runs inward from one surface of a wafer of thickness \(d\). Both surfaces hold the mobile species at equilibrium. The algebra contains no unit-dependent constant, so it holds in atomic units or any other consistent set. Define
\[
u=\frac{C_s}{C_s^{eq}},\quad a=\frac{C_i}{C_i^{eq}},\quad q=\frac{C_I}{C_I^{eq}},
\]
\[
D^*=\frac{D_IC_I^{eq}}{C_s^{eq}},\quad
\varepsilon=\frac{C_I^{eq}}{C_s^{eq}},\quad
\beta=\frac{D_IC_I^{eq}}{D_iC_i^{eq}}.
\]

The assumptions are:

- **A1.** Au\(_s\) is immobile, and kick-out is the only reaction: there are no vacancies and no sinks inside the crystal.
- **A2.** The reaction is locally in equilibrium, \(uq=a\).
- **A3.** Au\(_i\) is replenished quickly, \(a\simeq1\).
- **A4.** Storage of I is small, \(\varepsilon/u^2\ll1\).
- **A5.** The coefficients are uniform and constant, and electric fields are negligible.

**Theorem 1.** Under A1–A5, to leading order,
\[
\frac{\partial C_s}{\partial t}=\frac{\partial}{\partial x}\!\left(D_{\rm eff}\frac{\partial C_s}{\partial x}\right),\qquad
D_{\rm eff}=D^*\left(\frac{C_s^{eq}}{C_s}\right)^2 .
\]

**Lemma 1.** Under A1 and A5, whatever the reaction rate,
\[
\frac{\partial}{\partial t}(C_s-C_I)=-D_I\frac{\partial^2C_I}{\partial x^2}.
\]

*Proof.* Let \(R\) be the net number of forward reactions per volume and time. Each one removes an Au\(_i\) and creates one Au\(_s\) and one I:
\[
\partial_tC_s=R,\quad
\partial_tC_i=D_i\partial_x^2C_i-R,\quad
\partial_tC_I=D_I\partial_x^2C_I+R .
\]
Subtracting the third balance from the first cancels \(R\). ∎

*Proof of Theorem 1.* By A2 and A3, \(q=1/u\), so \(C_I=C_I^{eq}/u\). The ratio of stored I to stored gold in a small change is
\[
\left|\frac{dC_I}{dC_s}\right|=\frac{C_I^{eq}}{C_s^{eq}}\frac1{u^2}=\frac{\varepsilon}{u^2},
\]
which A4 makes negligible. Lemma 1 becomes \(\partial_tC_s=-D_I\partial_x^2C_I\). Dividing by \(C_s^{eq}\) gives
\[
\partial_tu=-D^*\partial_x^2\frac1u .
\]
Since \(\partial_x(1/u)=-u^{-2}\partial_xu\), the two minus signs cancel:
\[
\partial_tu=\partial_x\!\left(\frac{D^*}{u^2}\partial_xu\right).
\]
Multiplication by \(C_s^{eq}\) gives the theorem. ∎

**Remark 1: origin of the two powers.** One inverse power of \(C_s\) comes from mass action, \(C_I\propto1/C_s\). The second comes from differentiating that relation. Where gold is scarce, the self-interstitial concentration is high and changes steeply with \(C_s\), so a small gold gradient drives a large outward current of I.

**Remark 2: what carries the gold.** Adding the balances for \(C_i\) and \(C_I\) removes \(R\). With small storage of both species, \(D_i\partial_xC_i+D_I\partial_xC_I\) is uniform, and it vanishes at the midplane by symmetry. The gold current is therefore
\[
-D_i\partial_xC_i=D_I\partial_xC_I=-D_{\rm eff}\,\partial_xC_s .
\]
Interstitial gold carries it inward, matched by an equal outward current of I. A3 allows this current because a large \(D_iC_i^{eq}\) needs only a small relative gradient of \(C_i\).

## Limits of the law

**Proposition 1 (storage of self-interstitials).** Keep A1–A3 and A5 but drop A4. Then \(w=u-\varepsilon/u\) obeys
\[
\partial_tw=\partial_x(D_w\partial_xw),\qquad D_w=\frac{D^*}{u^2+\varepsilon}.
\]
If the crystal starts with \(C_s=0\) and \(C_I=C_I^{eq}\), gold first rises to a floor \(u_0\simeq\sqrt\varepsilon\) before any I escapes.

*Proof.* Lemma 1 divided by \(C_s^{eq}\) reads \(\partial_t(u-\varepsilon q)=-D^*\partial_x^2q\). With \(q=1/u\), the left side is \(\partial_tw\) and the right side is \(\partial_x(D^*u^{-2}\partial_xu)\). Because \(\partial_xw=(1+\varepsilon/u^2)\partial_xu\),
\[
\frac{D^*}{u^2}\partial_xu=\frac{D^*}{u^2(1+\varepsilon/u^2)}\partial_xw=\frac{D^*}{u^2+\varepsilon}\partial_xw .
\]
Before I escapes, \(u-\varepsilon q\) keeps its initial value \(-\varepsilon\). Hence \(u_0-\varepsilon/u_0=-\varepsilon\), or
\[
u_0^2+\varepsilon u_0-\varepsilon=0,\qquad
u_0=\tfrac12\left(-\varepsilon+\sqrt{\varepsilon^2+4\varepsilon}\right)\simeq\sqrt\varepsilon
\]
for \(\varepsilon\ll1\). ∎

At the floor \(u^2\simeq\varepsilon\), so \(D_w\) is about half of \(D^*/u^2\). The inverse-square law therefore does not extend down to vanishing gold concentration.

**Proposition 2 (finite supply of interstitial gold).** Keep A1, A2 and A5, and let storage of both mobile species be small compared with that of Au\(_s\). Then in the symmetric wafer
\[
D_{\rm eff}=D^*\frac{1+\beta}{(u+\beta)^2}.
\]

*Proof.* By Remark 2, \(D_iC_i+D_IC_I\) has zero gradient, so it equals its surface value. Division by \(D_iC_i^{eq}\) gives
\[
a+\beta q=1+\beta .
\]
Insert \(a=uq\):
\[
q=\frac{1+\beta}{u+\beta},\qquad
\partial_xq=-\frac{1+\beta}{(u+\beta)^2}\partial_xu .
\]
Lemma 1 without storage is \(\partial_tu=-D^*\partial_x^2q\), which yields the stated coefficient. ∎

For \(\beta\ll u\) this is the inverse-square law. For \(\beta\gg1\) it tends to \(D^*/\beta=D_iC_i^{eq}/C_s^{eq}\), independent of concentration: self-interstitials then stay near equilibrium and the arrival of gold limits the process.

The condition \(\beta\ll1\) alone does not secure A3. The depletion of Au\(_i\) is \(1-a=\beta(q-1)\), so the supersaturation of I multiplies \(\beta\). The required condition is \(\beta\ll u\).

**Proposition 3 (vacancies).** Let gold also fill vacancies V, \(\mathrm{Au}_i+\mathrm V\rightleftharpoons\mathrm{Au}_s\), and let I and V recombine. With local equilibrium, \(a\simeq1\) and small storage of I and V,
\[
D_{\rm eff}=\frac{D^*}{u^2}+\frac{D_VC_V^{eq}}{C_s^{eq}} .
\]

*Proof.* Kick-out raises \(C_s\) and \(C_I\) together, vacancy filling raises \(C_s\) and lowers \(C_V\), and recombination lowers \(C_I\) and \(C_V\) together. None of them changes \(C_s-C_I+C_V\), so
\[
\partial_t(C_s-C_I+C_V)=-D_I\partial_x^2C_I+D_V\partial_x^2C_V .
\]
Mass action for vacancy filling gives \(C_V=C_V^{eq}u\). Neglecting storage and dividing by \(C_s^{eq}\) adds \((D_VC_V^{eq}/C_s^{eq})\,\partial_x^2u\) to the equation of Theorem 1. ∎

The vacancy term carries most weight near the surface, where \(u\) is largest and the kick-out term smallest.

## Gold profile in a wafer

**Theorem 2.** Under Theorem 1, when the midplane concentration \(C_{mid}\) is well above the floor and well below \(C_s^{eq}\), the profile approaches
\[
C_{mid}=C_s^{eq}\,\frac2d\sqrt{\pi D^*t},
\]
\[
C_s(x,t)=C_{mid}\exp\!\left\{\left[\operatorname{erfc}^{-1}(2x/d)\right]^2\right\},\quad 0<x\le d/2 .
\]
The derivation below finds this solution; the approach to it from the actual initial state is tested numerically.

*Derivation.* Since \(C_{mid}\ll C_s^{eq}\), replace the surface value \(u=1\) by infinity. Try \(u=\sqrt{D^*t}/g(x)\), with \(g\) a length. The two sides of \(\partial_tu=-D^*\partial_x^2(1/u)\) become
\[
\partial_tu=\frac1{2g}\sqrt{\frac{D^*}{t}},\qquad
-D^*\partial_x^2\frac1u=-\sqrt{\frac{D^*}{t}}\,g'' .
\]
The time factors agree, leaving \(g''=-1/(2g)\) with \(g(0)=g(d)=0\). Multiply by \(2g'\):
\[
(g'^2)'=-\frac{g'}{g}\quad\Rightarrow\quad g'^2=\ln\frac{g_m}{g},
\]
where \(g'=0\) at the midplane value \(g_m\) fixes the constant. In the outer half \(g'>0\). Put \(g=g_me^{-z^2}\), so that \(\sqrt{\ln(g_m/g)}=z\) and \(dg=-2zg_me^{-z^2}dz\):
\[
x=\int_0^g\frac{d\tilde g}{\sqrt{\ln(g_m/\tilde g)}}
=2g_m\int_z^\infty e^{-s^2}ds=\sqrt\pi\,g_m\operatorname{erfc}z .
\]
At the midplane \(z=0\) and \(x=d/2\), hence \(g_m=d/(2\sqrt\pi)\) and \(z=\operatorname{erfc}^{-1}(2x/d)\). Substitution in \(u=\sqrt{D^*t}\,e^{z^2}/g_m\) gives both formulas. ∎

The formula diverges at the surface and must be discarded where it exceeds \(C_s^{eq}\). At a fixed depth the solution obeys \(\partial_tu=D^*/(2g^2u)\): the more gold is present, the fewer self-interstitials there are to carry away, and the slower the growth. This gives the rise as \(\sqrt t\).

**Remark 3: dislocations.** Sinks of strength \(S\) remove I at the rate \(D_IS(C_I-C_I^{eq})\). For \(q\gg1\), the same substitution gives
\[
g''=-\frac1{2g}+Sg .
\]
At the midplane of the sink-free solution the ratio of the sink term to the first term is \(2Sg_m^2=Sd^2/(2\pi)\). Steady radial diffusion to parallel lines of density \(\rho\), with capture radius \(r\) and outer radius \((\pi\rho)^{-1/2}\), gives \(S=2\pi\rho/\ln[(\pi\rho)^{-1/2}/r]\). Once \(Sd^2/(2\pi)\) approaches one, sinks and surfaces both matter for the removal of I near the midplane, and Theorem 2 underestimates the gold there.

## Numerical tests of the propositions

The separate species balances were integrated with a finite kick-out rate \(R=4\pi rD_IC_I^{eq}C_s^{eq}(a-uq)\), \(r=5\) Å, for \(d=500\) µm and \(C_s^{eq}=10^{16}\) cm\(^{-3}\). No effective diffusivity was inserted. It was measured as the accumulation rate of gold beyond a plane, divided by minus the gradient there. Unless stated otherwise, the planes lay between 5% and 90% of the half-thickness.

- **Near-ideal limit.** With \(D_I=3\times10^{-5}\), \(D_i=10^{-2}\) cm²/s and \(C_I^{eq}=10^{11}\), \(C_i^{eq}=10^{13}\) cm\(^{-3}\), the logarithmic slope of \(D_{\rm eff}\) against \(C_s\) at 1 h was \(-1.999\). The largest deviation from \(D^*/u^2\) was 0.26% of that law. The midplane concentration lay 1.2% below Theorem 2.
- **Storage.** In the same run at 10 s, at planes between 5% and 50% of the half-thickness, \(D_w\) agreed with Proposition 1 within the allowed 4%. At the deepest of these planes it was 0.705 of \(D^*/u^2\). The value one half belongs to the floor itself; gold at this plane had already risen above it.
- **Partial supply.** With \(D_I=2\times10^{-4}\), \(D_i=10^{-4}\) cm²/s and \(C_I^{eq}=10^{12}\), \(C_i^{eq}=10^{13}\) cm\(^{-3}\), so that \(\beta=0.20\), Proposition 2 held to 0.27% at 600 s.
- **Supply limit.** Raising \(D_I\) to \(10^{-2}\) cm²/s and \(C_I^{eq}\) to \(10^{13}\) cm\(^{-3}\) makes \(\beta=100\). At 1000 s the slope was \(-0.009\): the inverse-square dependence had vanished, as it should.

## Worked example

Take the 500 µm wafer at 1273 K, with the round values
\[
C_s^{eq}=10^{16},\quad C_I^{eq}=10^{12},\quad C_i^{eq}=10^{14}\ \text{cm}^{-3},
\]
\[
D_I=3\times10^{-6},\quad D_i=10^{-5}\ \text{cm}^2/\text{s}.
\]
Then
\[
D^*=\frac{(3\times10^{-6})(10^{12})}{10^{16}}=3\times10^{-10}\ \text{cm}^2/\text{s},
\]
or \(3\times10^6\) Å\(^2\)/s. At \(C_s=0.1\,C_s^{eq}\) the law gives a hundred times more, \(3\times10^{-8}\) cm²/s. Further,
\[
\beta=\frac{3\times10^{6}}{10^{9}}=0.003,\qquad \varepsilon=10^{-4},
\]
and the floor is \(\sqrt\varepsilon\,C_s^{eq}=10^{14}\) cm\(^{-3}\). Here it is only a scale: diffusion over the half-thickness takes Au\(_i\) about \((d/2)^2/D_i\simeq60\) s and I about \((d/2)^2/D_I\simeq200\) s, so supply and escape overlap and no separate floor stage appears. After 1 h, with \(d=0.05\) cm,
\[
C_{mid}=10^{16}\,\frac{2}{0.05}\sqrt{\pi(3\times10^{-10})(3600)}
=7.4\times10^{14}\ \text{cm}^{-3},
\]
or \(7.4\times10^{-10}\) Å\(^{-3}\). Midplane values, in \(10^{14}\) cm\(^{-3}\), compare as follows.

| Time (h) | Theorem 2 | Full kick-out kinetics |
|---|---:|---:|
| 0.25 | 3.7 | 3.2 |
| 1 | 7.4 | 6.9 |
| 4 | 14.7 | 14.1 |

Relative to the formula, the kinetic result is low by 13%, 7% and 5%. Part of this follows from Proposition 2. In terms of \(u+\beta\), its equation is again an inverse-square one, with \(D^*\) replaced by \((1+\beta)D^*\). In the regime of Theorem 2 the midplane value is then
\[
u_{mid}=\frac2d\sqrt{\pi(1+\beta)D^*t}-\beta .
\]
At 1 h this is \(0.0738-0.0030=0.0708\), or \(7.1\times10^{14}\) cm\(^{-3}\), which explains somewhat more than half of the gap. The rest includes the finite surface concentration, storage and the initial transient, whose shares were not separated.

At the midplane after 1 h, I is supersaturated 14 times and Au\(_i\) is depleted by 3.9%, in agreement with \(\beta(q-1)=0.003\times13\). The storage ratio \(\varepsilon/u^2\) is 2.1%. Fitted over all planes, the slope of \(D_{\rm eff}\) is \(-1.95\) instead of \(-2\); locally it runs from about \(-1.98\) at the outer planes to \(-1.91\) near the midplane, following \(-2u/(u+\beta)\), and Proposition 2 reproduces \(D_{\rm eff}\) to 1.8%.

Theorem 2 is less accurate near the surface. At 25 µm it gives \(2.9\times10^{15}\) cm\(^{-3}\) against \(2.5\times10^{15}\) from the kinetics; at 125 µm the values are \(9.25\times10^{14}\) and \(8.65\times10^{14}\). The formula diverges at the surface, where the true concentration is \(C_s^{eq}\), so it must fail close to it.

For vacancies take \(C_V^{eq}=10^{13}\) cm\(^{-3}\) and \(D_V=2\times10^{-7}\) cm²/s. Their term is \(2\times10^{-10}\) cm²/s, two thirds of the kick-out term at \(u=1\) but only 2/300 of it at \(u=0.1\). Including them in the kinetics raises the 1 h midplane concentration by 0.9%. For \(0.2<u<0.9\), the measured diffusivity agrees within 1.4% with the sum of the supply-corrected kick-out term and the vacancy term.

## Relation to real wafers

The parameters are rough values for gold in silicon near 1000 °C. The product \(D_IC_I^{eq}\), which sets \(D^*\), is better known than its factors; \(D_I\) and \(C_I^{eq}\) separately are uncertain by orders of magnitude, and with them the floor and the storage correction. This can decide whether Theorem 2 applies at all: with the same product but \(C_I^{eq}=10^{14}\) cm\(^{-3}\), the floor would be about \(10^{15}\) cm\(^{-3}\), above the midplane value the theorem gives at 1 h, and its condition would not be met.

The surfaces are idealised as holding I at equilibrium; an oxidising surface injects self-interstitials and breaks this condition. The model also does not allow a large supersaturation of I to nucleate extended defects that would act as new sinks. The absence of internal sinks depends on the quality of the crystal. With \(10^3\) dislocations per cm², all else fixed, the computed midplane concentration after 1 h rises by 7%. Remark 3 gives \(Sd^2/(2\pi)\simeq0.2\) for this case, so at a density about five times higher the ratio would be near one, and Theorem 2 would no longer be a good estimate of the midplane gold at this thickness.

The result is also sensitive to temperature. By Theorem 2, \(C_{mid}\propto\sqrt{D_IC_I^{eq}C_s^{eq}}\). With rough activation energies of 4.8 eV for \(D_IC_I^{eq}\) and 1.8 eV for \(C_s^{eq}\), a wafer 10 K hotter has
\[
\exp\!\left[\frac{4.8+1.8}{2(0.1097)}\left(1-\frac{1273}{1283}\right)\right]\simeq1.26
\]
times the midplane gold at equal time, an increase of 26%.

Electric fields are a smaller concern in lightly doped material. A rough gap of 0.8 eV and band masses of 1.1 electron masses give an intrinsic carrier density of about \(7\times10^{18}\) cm\(^{-3}\) at 1273 K. Even gold at \(C_s^{eq}\) amounts to only 0.15% of this. Doping comparable with the intrinsic density would shift the populations of charged defects. If it is uniform, the coefficients take new values but the law keeps its form; if it varies with depth, A5 fails. The remaining computed values are in the numerical output.

## Calculated quantities

```
Temperature: 1273 K; kT: 0.1097 eV
Wafer thickness: 500 um
Cs_eq: 1.0e+16 cm^-3
CI_eq: 1.0e+12 cm^-3; D_I: 3.0e-06 cm2/s
Ci_eq: 1.0e+14 cm^-3; D_i: 1.0e-05 cm2/s
CV_eq: 1.0e+13 cm^-3; D_V: 2.0e-07 cm2/s
Capture radius: 5.0 angstrom
Dstar: 3.00e-10 cm2/s = 3.00e+06 angstrom2/s
beta: 0.0030; eps: 1.0e-04 (no unit)
Floor sqrt(eps)*Cs_eq: 1.00e+14 cm^-3
D_eff law at Cs/Cs_eq=1.0: 3.00e-10 cm2/s
D_eff law at Cs/Cs_eq=0.3: 3.33e-09 cm2/s
D_eff law at Cs/Cs_eq=0.1: 3.00e-08 cm2/s
Ideal run, log slope of D_eff: -1.9987
Ideal run, largest error of law: 0.26 %
Ideal run, midplane error at 1 h: -1.20 %
Ideal run, largest shape error: 1.23 %
Near floor, D/(inverse-square D): 0.705
Intermediate run: beta 0.20, error 0.27 %
Supply-limited run, log slope: -0.0089
Example, log slope of D_eff: -1.951
Example, error of supply-corrected law: 1.81 %
Example, largest reaction imbalance: 2.3e-05
Midplane 0.25 h: formula 3.684e+14, kinetics 3.197e+14 cm^-3
Midplane 1.00 h: formula 7.368e+14, kinetics 6.871e+14 cm^-3
Midplane 4.00 h: formula 1.474e+15, kinetics 1.407e+15 cm^-3
Midplane formula at 1 h: 7.37e-10 angstrom^-3
Depth 25 um, 1 h: formula 2.850e+15, kinetics 2.461e+15 cm^-3
Depth 50 um, 1 h: formula 1.675e+15, kinetics 1.536e+15 cm^-3
Depth 125 um, 1 h: formula 9.250e+14, kinetics 8.650e+14 cm^-3
Depth 200 um, 1 h: formula 7.608e+14, kinetics 7.100e+14 cm^-3
Interstitial gold depletion, midplane 1 h: 3.86 %
Self-interstitial supersaturation there: 13.99
I storage eps/u^2 there: 2.12 %
Vacancy diffusivity term: 2.00e-10 cm2/s
Vacancy-law error near surface: 1.36 %
Vacancies change midplane gold by: 0.85 %
Dislocation density tried: 1.0e+03 cm^-2
These sinks change midplane gold by: 6.64 %
Rough gap: 0.8 eV; band mass: 1.1 m_e
Intrinsic carriers: 6.6e+18 cm^-3; Cs_eq/n_i: 1.5e-03
Rough energies, D_I*CI_eq: 4.8 eV; Cs_eq: 1.8 eV
10 K hotter changes midplane gold by: 26.4 %
```
